# The 1/N grid error of lattice thermal conductivity: verification in Python

```python
# Result under test: for acoustic lifetimes tau = A/omega^2 in a cubic crystal
# whose sound velocities do not depend on direction,
# a Gamma-centred N x N x N sum without q = 0 gives a conductivity too low by
#     alpha/N + O(1/N^3),   alpha = kB * sum(A) * W / (24 pi^3 a),
# where W is the lattice constant of the 1/k^2 sum (integral minus sum).
# Symbols: a cubic lattice parameter, k = q*a dimensionless wave vector,
# omega angular frequency, v sound velocity, kappa thermal conductivity,
# volume = primitive cell volume, q_debye = radius of the zone-volume sphere.
# Model: three scalar branches with nearest-neighbour fcc dispersion.
import numpy as np
from scipy.constants import k as kB, hbar, pi
from scipy.special import erfc
from scipy.integrate import quad

a = 0.65e-9
temperature = 300.0
velocities = [3500.0, 2000.0, 2000.0]
tau_ref = 150e-12
omega_ref = 2 * pi * 1e12
A = tau_ref * omega_ref**2
volume = a**3 / 4
q_debye = (6 * pi**2 / volume) ** (1 / 3)

direct = 0.5 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]], float)
recip = 2 * pi * np.linalg.inv(direct).T          # rows, in units of 1/a
zone = abs(np.linalg.det(recip))
bonds = 0.5 * np.array([[1, 1, 0], [1, -1, 0], [1, 0, 1],
                        [1, 0, -1], [0, 1, 1], [0, 1, -1]], float)


def integrand(k, power=2):
    """Sum over branches of C * vg^2 * tau, tau = tau_ref*(omega_ref/omega)^power."""
    phase = k @ bonds.T
    S = 4 * np.sum(np.sin(phase / 2) ** 2, axis=1)
    grad = 2 * np.sin(phase) @ bonds
    shape = np.sum(grad**2, axis=1) / (4 * S)
    total = np.zeros(len(k))
    for v in velocities:
        omega = v / a * np.sqrt(S)
        y = hbar * omega / (2 * kB * temperature)
        heat = kB * (y / np.sinh(y)) ** 2
        total += heat * v**2 * shape * tau_ref * (omega_ref / omega) ** power
    return total


def grid_points(n, shift=0.0):
    i = (np.arange(n) + shift) / n
    i = i - np.round(i)
    x = np.stack(np.meshgrid(i, i, i, indexing="ij"), axis=-1).reshape(-1, 3)
    return x[np.any(np.abs(x) > 1e-12, axis=1)] @ recip


def kappa_grid(n, power=2, shift=0.0):
    return integrand(grid_points(n, shift), power).sum() / (3 * volume * n**3)


def cell_integral(func, cell, order):
    """Integral over the parallelepiped centred at k = 0, by pyramids with apex at 0."""
    g, wg = np.polynomial.legendre.leggauss(order)
    t, wt = (g + 1) / 4, wg / 4
    T, U, V = [z.ravel() for z in np.meshgrid(t, g, g, indexing="ij")]
    weight = (wt[:, None, None] * wg[None, :, None] * wg[None, None, :]).ravel() * T**2
    total = 0.0
    for axis in range(3):
        x = np.roll(np.stack([T, T * U, T * V], axis=1), axis, axis=1)
        total += 2 * np.sum(weight * func(x @ cell))   # factor 2: inversion symmetry
    return total * abs(np.linalg.det(cell))


def kappa_integral(power=2, order=40):
    return cell_integral(lambda k: integrand(k, power), recip, order) / (3 * volume * zone)


def inverse_square(k):
    return 1 / np.sum(k**2, axis=1)


def lattice_constant(cell, scale):
    """Integral minus sum of 1/k^2 without k = 0, by Gaussian splitting."""
    w = abs(np.linalg.det(cell))
    s = scale * pi / w ** (2 / 3)
    i = np.arange(-7, 8)
    m = np.stack(np.meshgrid(i, i, i, indexing="ij"), axis=-1).reshape(-1, 3)
    m = m[np.any(m != 0, axis=1)]
    k2 = np.sum((m @ cell) ** 2, axis=1)
    R = np.linalg.norm(m @ (2 * pi * np.linalg.inv(cell).T), axis=1)
    return (w * s + 2 * pi**1.5 / np.sqrt(s) - w * np.sum(np.exp(-s * k2) / k2)
            - np.sum(2 * pi**2 / R * erfc(R / (2 * np.sqrt(s)))))


# Lattice constant: independence of the splitting, and explicit block sums
W = lattice_constant(recip, 1.0)
assert abs(lattice_constant(recip, 1.5) / W - 1) < 1e-9
J_par = cell_integral(inverse_square, recip, 40)
sides, blocks = np.array([21, 41, 81]), []
for side in sides:
    i = np.arange(side) - side // 2
    m = np.stack(np.meshgrid(i, i, i, indexing="ij"), axis=-1).reshape(-1, 3)
    m = m[np.any(m != 0, axis=1)]
    blocks.append(side * J_par - zone * inverse_square(m @ recip).sum())
fit = np.stack([np.ones(3), 1.0 / sides, 1.0 / sides**3], axis=1)
W_direct = np.linalg.solve(fit, np.array(blocks))[0]
assert abs(W_direct / W - 1) < 1e-5


# Wigner-Seitz cell: integral of 1/k^2 equals the solid-angle integral of its radius
def directions(n_polar, n_azimuth):
    c, wc = np.polynomial.legendre.leggauss(n_polar)
    phi = 2 * pi * (np.arange(n_azimuth) + 0.5) / n_azimuth
    C, P = np.meshgrid(c, phi, indexing="ij")
    sine = np.sqrt(1 - C**2)
    n = np.stack([sine * np.cos(P), sine * np.sin(P), C], axis=-1).reshape(-1, 3)
    return n, np.repeat(wc, n_azimuth) * 2 * pi / n_azimuth


unit, solid = directions(200, 400)
i = np.arange(-1, 2)
m = np.stack(np.meshgrid(i, i, i, indexing="ij"), axis=-1).reshape(-1, 3)
G = m[np.any(m != 0, axis=1)] @ recip
radius = 1 / np.max((unit @ G.T) / (np.sum(G**2, axis=1) / 2), axis=1)
assert abs(np.sum(solid * radius**3) / 3 / zone - 1) < 1e-3
J_ws = np.sum(solid * radius)
J_sphere = 4 * pi * q_debye * a
assert J_ws < J_sphere < W

# Full-zone model: grid sums against the singularity-free integral
prefactor = kB * 3 * A / (24 * pi**3 * a)
alpha, alpha_ws, alpha_sphere = prefactor * W, prefactor * J_ws, prefactor * J_sphere
kappa = kappa_integral()
quad_shift = abs(kappa_integral(order=28) - kappa)
assert quad_shift / kappa < 1e-6
sizes = [6, 12, 24, 48]
grids = {n: kappa_grid(n) for n in sizes}
deficit = {n: kappa - grids[n] for n in sizes}
assert abs(48 * deficit[48] / alpha - 1) < 2e-3
rest = [deficit[n] - alpha / n for n in (12, 24)]
rest_power = np.log2(abs(rest[0] / rest[1]))
assert abs(rest_power - 3) < 0.3
small_cell = cell_integral(integrand, recip / 24, 24) / (3 * volume * zone)
assert abs(small_cell / (prefactor * J_par / 24) - 1) < 0.01

extrapolated = (24 * grids[24] - 12 * grids[12]) / 12
assert abs(extrapolated / kappa - 1) < 0.003
n_five = int(np.ceil(alpha / (0.05 * kappa)))
five_error = 1 - kappa_grid(n_five) / kappa
assert abs(five_error - alpha / (kappa * n_five)) < 2e-4

# Shifted grids and other lifetime powers
shifted = [n * (kappa - kappa_grid(n, shift=0.5)) for n in (24, 48)]
assert abs(shifted[0] / shifted[1] - 1) < 0.05
slopes = {}
for power in (0, 1):
    ref = kappa_integral(power)
    d = [ref - kappa_grid(n, power) for n in (12, 24)]
    slopes[power] = np.log2(d[0] / d[1])
    assert abs(slopes[power] - (3 - power)) < 0.1

# Boundary scattering, rate v/L added to omega^2/A, inside the omitted sphere
def boundary_factor(v, L, qc):
    ql = np.sqrt(A / (v * L))
    return 1 - ql / qc * np.arctan(qc / ql)


def boundary_factor_numeric(v, L, qc):
    def kept(x):
        anharmonic = (v * x * qc) ** 2 / A
        return x**2 * v**2 * qc**2 / A / (anharmonic + v / L)
    return quad(kept, 0, 1, epsabs=1e-13)[0]


qc = q_debye / 24
factors = {}
for L in (1e-6, 1e-3):
    for v in (3500.0, 2000.0):
        assert abs(boundary_factor(v, L, qc) - boundary_factor_numeric(v, L, qc)) < 1e-8
    factors[L] = np.mean([boundary_factor(v, L, qc) for v in velocities])
film = [boundary_factor_numeric(3500.0, 1e-6, q_debye / n) / n for n in (400, 800)]
film_power = np.log2(film[0] / film[1])
assert abs(film_power - 3) < 0.02


# Elastic anisotropy: mean of (group velocity / phase velocity)^2 over directions
def anisotropy_factor(c11, c12, c44):
    d = np.eye(3)
    c = (c12 * np.einsum("ij,kl->ijkl", d, d)
         + c44 * (np.einsum("ik,jl->ijkl", d, d) + np.einsum("il,jk->ijkl", d, d)))
    for j in range(3):
        c[j, j, j, j] += c11 - c12 - 2 * c44
    n, weight = directions(60, 120)
    D = np.einsum("ijkl,nj,nl->nik", c, n, n)
    lam, e = np.linalg.eigh(D)
    dD = np.einsum("imkl,nl->nmik", c, n) + np.einsum("ijkm,nj->nmik", c, n)
    slope = np.einsum("nib,nmik,nkb->nbm", e, dD, e)
    ratio = np.sum(slope**2, axis=2) / (4 * lam**2)
    return np.sum(weight * ratio.mean(axis=1)) / (4 * pi)


assert abs(anisotropy_factor(90.0, 30.0, 30.0) - 1) < 1e-9
elastic = (67.0, 36.0, 30.0)
aniso = anisotropy_factor(*elastic)

# Rough sizes of other neglected effects. The isotope rate assumes a Debye density
# of states with all three branches at speed v. The fcc model has several times more
# states in the top tenth of the transverse range, where the isotope share is
# roughly 10-15 % for the same mass variance.
mass_variance = 1e-4
def isotope_share(v, omega):
    return mass_variance * (volume / 2) * omega**2 * A / (4 * pi * v**3)


v_optical, tau_optical = 500.0, 5e-12
kappa_optical = kB / volume * v_optical**2 * tau_optical
omega_cell = 3500.0 * qc
tau_cell = A / omega_cell**2
heat_loss = (hbar * omega_cell / (kB * temperature)) ** 2 / 12
kappa_debye = alpha_sphere
assert kappa < kappa_debye

print(f"lattice parameter {a*1e9:.2f} nm, temperature {temperature:.0f} K")
print(f"velocities LA, TA, TA: {[v/1e3 for v in velocities]} km/s")
print(f"lifetime at 1 THz {tau_ref*1e12:.0f} ps; A = {A:.3e} 1/s")
print(f"primitive cell volume {volume*1e27:.5f} nm^3")
print(f"Debye wave vector {q_debye*1e9**-1:.3f} 1/nm")
print(f"top frequency LA {4*3500/a/2/pi/1e12:.2f} THz, TA {4*2000/a/2/pi/1e12:.2f} THz")
print(f"bulk kappa, full integral {kappa:.4f} W/(m K)")
print(f"quadrature shift, order 28 to 40: {quad_shift:.1e} W/(m K)")
print(f"classical Debye kappa, same A {kappa_debye:.3f} W/(m K)")
root = zone ** (1 / 3)
print(f"W / cell^(1/3): splitting {W/root:.6f}, block sums {W_direct/root:.6f}")
print(f"simple cubic grid, same constant {lattice_constant(np.eye(3), 1.0):.6f}")
print(f"cell integral / cell^(1/3): Wigner-Seitz {J_ws/root:.4f}, sphere {J_sphere/root:.4f}")
print(f"share of 1/N error: omitted cell {100*J_ws/W:.1f} %, other cells {100*(1-J_ws/W):.1f} %")
print(f"alpha full {alpha:.3f}, omitted cell only {alpha_ws:.3f} W/(m K)")
print(f"alpha / kappa {alpha/kappa:.4f}")
for n in sizes:
    print(f"N={n}: kappa_N {grids[n]:.4f}, deficit {deficit[n]:.4f} W/(m K), "
          f"{100*deficit[n]/kappa:.2f} %, N*deficit {n*deficit[n]:.3f} W/(m K)")
print(f"power of remainder after alpha/N: {rest_power:.3f}")
print(f"extrapolated from N=12 and 24: {extrapolated:.4f} W/(m K)")
print(f"extrapolation error {100*(extrapolated/kappa-1):.3f} %")
print(f"N for 5 % error: {n_five}, computed error there {100*five_error:.3f} %")
print(f"half-shifted grid, N*deficit at 24, 48: {shifted[0]:.3f}, {shifted[1]:.3f} W/(m K)")
print(f"error power for constant lifetime {slopes[0]:.3f}, for 1/omega lifetime {slopes[1]:.3f}")
print(f"omitted sphere at N=24: radius {qc/1e9:.4f} 1/nm")
print(f"LA at its edge: {omega_cell/2/pi/1e12:.4f} THz, lifetime {tau_cell*1e9:.3f} ns, "
      f"free path {3500*tau_cell*1e6:.2f} um")
for L in factors:
    ql = np.sqrt(A / (3500.0 * L))
    print(f"boundary length {L*1e6:.0f} um: q_L (LA) {ql/1e9:.4f} 1/nm, q_D/q_L {q_debye/ql:.1f}, "
          f"sphere loss times {factors[L]:.4f}")
print(f"power of sphere loss with isotropic rate v/L, L = 1 um, N 400 to 800: {film_power:.4f}")
print(f"rough elastic constants C11, C12, C44: {elastic} GPa")
print(f"anisotropy multiplies the direction-averaged cell loss by {aniso:.3f}")
print(f"rough isotope mass variance {mass_variance:.0e}")
print(f"isotope/anharmonic rate, Debye density of states with all branches at the mode's speed: LA at cell edge {isotope_share(3500., omega_cell):.1e}, "
      f"TA at top {isotope_share(2000., 4*2000/a):.3f}")
print(f"optical branches, rough {v_optical/1e3:.1f} km/s and {tau_optical*1e12:.0f} ps: "
      f"{kappa_optical:.2f} W/(m K)")
print(f"quantum drop of heat capacity at cell edge {100*heat_loss:.4f} %")
print("all tests passed")
```

Running it gives:

```
lattice parameter 0.65 nm, temperature 300 K
velocities LA, TA, TA: [3.5, 2.0, 2.0] km/s
lifetime at 1 THz 150 ps; A = 5.922e+15 1/s
primitive cell volume 0.06866 nm^3
Debye wave vector 9.519 1/nm
top frequency LA 3.43 THz, TA 1.96 THz
bulk kappa, full integral 21.5967 W/(m K)
quadrature shift, order 28 to 40: 3.9e-14 W/(m K)
classical Debye kappa, same A 39.427 W/(m K)
W / cell^(1/3): splitting 9.073806, block sums 9.073806
simple cubic grid, same constant 8.913633
cell integral / cell^(1/3): Wigner-Seitz 7.7628, sphere 7.7956
share of 1/N error: omitted cell 85.6 %, other cells 14.4 %
alpha full 45.892, omitted cell only 39.262 W/(m K)
alpha / kappa 2.1250
N=6: kappa_N 14.0418, deficit 7.5550 W/(m K), 34.98 %, N*deficit 45.330 W/(m K)
N=12: kappa_N 17.7851, deficit 3.8117 W/(m K), 17.65 %, N*deficit 45.740 W/(m K)
N=24: kappa_N 19.6862, deficit 1.9106 W/(m K), 8.85 %, N*deficit 45.853 W/(m K)
N=48: kappa_N 20.6409, deficit 0.9559 W/(m K), 4.43 %, N*deficit 45.882 W/(m K)
power of remainder after alpha/N: 2.975
extrapolated from N=12 and 24: 21.5873 W/(m K)
extrapolation error -0.044 %
N for 5 % error: 43, computed error there 4.940 %
half-shifted grid, N*deficit at 24, 48: 17.499, 17.494 W/(m K)
error power for constant lifetime 3.003, for 1/omega lifetime 1.997
omitted sphere at N=24: radius 0.3966 1/nm
LA at its edge: 0.2209 THz, lifetime 3.073 ns, free path 10.76 um
boundary length 1 um: q_L (LA) 1.3007 1/nm, q_D/q_L 7.3, sphere loss times 0.0212
boundary length 1000 um: q_L (LA) 0.0411 1/nm, q_D/q_L 231.4, sphere loss times 0.8181
power of sphere loss with isotropic rate v/L, L = 1 um, N 400 to 800: 2.9998
rough elastic constants C11, C12, C44: (67.0, 36.0, 30.0) GPa
anisotropy multiplies the direction-averaged cell loss by 1.089
rough isotope mass variance 1e-04
isotope/anharmonic rate, Debye density of states with all branches at the mode's speed: LA at cell edge 7.3e-05, TA at top 0.031
optical branches, rough 0.5 km/s and 5 ps: 0.25 W/(m K)
quantum drop of heat capacity at cell edge 0.0104 %
all tests passed
```
